# Elastic constants of beta-Ga2O3 under its twofold rotation: verification in Python

```python
# Result under test: a twofold rotation about x2 (the b axis of beta-Ga2O3)
# leaves exactly 13 of the 21 elastic constants free; those with an odd
# number of tensor indices equal to 2 vanish.
# C: symmetric 6x6 stiffness (GPa), Voigt order 11,22,33,23,13,12.
# Strain vectors use engineering shears. x1 || a, x2 || b, x3 || normal of (001).
from itertools import product
import numpy as np
from scipy.constants import epsilon_0
from scipy.spatial.transform import Rotation

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
PAIRS = [(I, J) for I in range(6) for J in range(I, 6)]
NAMES = [f"C{I+1}{J+1}" for I, J in PAIRS]


def to_tensor(C):
    T = np.zeros((3, 3, 3, 3))
    for I, J in product(range(6), repeat=2):
        (i, j), (k, l) = VOIGT[I], VOIGT[J]
        for a, b in ((i, j), (j, i)):
            for c, d in ((k, l), (l, k)):
                T[a, b, c, d] = C[I, J]
    return T


def transform(C, R):
    T = to_tensor(C)
    for _ in range(4):  # each pass transforms the first index and cycles it
        T = np.moveaxis(np.tensordot(R, T, axes=(1, 0)), 0, -1)
    return np.array([[T[p + q] for q in VOIGT] for p in VOIGT])


def action(R):
    """21x21 matrix by which R acts on the list of independent constants."""
    columns = []
    for I, J in PAIRS:
        unit = np.zeros((6, 6))
        unit[I, J] = unit[J, I] = 1.0
        new = transform(unit, R)
        columns.append([new[p] for p in PAIRS])
    return np.array(columns).T


def free_constants(operations):
    conditions = np.vstack([action(R) - np.eye(21) for R in operations])
    return 21 - np.linalg.matrix_rank(conditions, tol=1e-9)


def nonzero(C):
    return sum(abs(C[p]) > 1e-8 for p in PAIRS)


# Count before rotation: project the 81 components on the index symmetries.
index_group = [(0, 1, 2, 3), (1, 0, 2, 3), (0, 1, 3, 2), (1, 0, 3, 2),
               (2, 3, 0, 1), (3, 2, 0, 1), (2, 3, 1, 0), (3, 2, 1, 0)]
identity = np.eye(81).reshape(3, 3, 3, 3, 81)
projector = sum(identity.transpose(p + (4,)) for p in index_group) / 8
count_before = np.linalg.matrix_rank(projector.reshape(81, 81))
assert count_before == len(PAIRS) == 21

# Rotation built from axis and angle, compared with the parity rule.
twofold = Rotation.from_rotvec([0, np.pi, 0]).as_matrix()
act = action(twofold)
parity = [(-1) ** (VOIGT[I] + VOIGT[J]).count(1) for I, J in PAIRS]
assert np.allclose(act, np.diag(parity), atol=1e-12)
count_after = free_constants([twofold])
assert count_after == 13 == parity.count(1)
trace_count = (21 + np.trace(act)) / 2
assert abs(trace_count - count_after) < 1e-10
survive = [n for n, s in zip(NAMES, np.diag(act)) if s > 0]
vanish = [n for n, s in zip(NAMES, np.diag(act)) if s < 0]
assert set(vanish) == {"C14", "C16", "C24", "C26", "C34", "C36", "C45", "C56"}

# Only the engineering shears 4 and 6 reverse under the rotation.
rng = np.random.default_rng(4)
strain = rng.normal(size=(3, 3))
strain = strain + strain.T
turned = twofold @ strain @ twofold.T
factor = np.array([1, 1, 1, 2, 2, 2])
old_vector = factor * np.array([strain[p] for p in VOIGT])
new_vector = factor * np.array([turned[p] for p in VOIGT])
assert np.allclose(new_vector, old_vector * [1, 1, 1, -1, 1, -1])

# Inversion and mirror add no condition; the count is frame independent.
inversion, mirror = -np.eye(3), np.diag([1.0, -1.0, 1.0])
count_inversion = free_constants([inversion])
count_group = free_constants([twofold, inversion, mirror])
assert count_inversion == 21 and count_group == 13
axis = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
count_tilted = free_constants([Rotation.from_rotvec(np.pi * axis).as_matrix()])
assert count_tilted == 13

# Example stiffness: rough typical sizes; small couplings are illustrative.
values = dict(C11=240, C22=350, C33=350, C44=50, C55=70, C66=100, C12=130,
              C13=150, C23=100, C15=-5, C25=10, C35=20, C46=10)
C = np.zeros((6, 6))
for name, value in values.items():
    I, J = int(name[1]) - 1, int(name[2]) - 1
    C[I, J] = C[J, I] = value
assert np.allclose(transform(C, twofold), C)
lowest = np.linalg.eigvalsh(C)[0]
assert lowest > 0
for name in survive:  # each survivor can be varied alone, both ways
    I, J = int(name[1]) - 1, int(name[2]) - 1
    for step in (-5.0, 5.0):
        varied = C.copy()
        varied[I, J] += step
        varied[J, I] = varied[I, J]
        assert np.linalg.eigvalsh(varied)[0] > 0
        assert np.allclose(transform(varied, twofold), varied)
general = Rotation.from_rotvec([0.3, 0.5, -0.4]).as_matrix()
entries_general = nonzero(transform(C, general))
assert entries_general == 21

# A turn of the axes about b removes C46.
phi = 0.5 * np.arctan2(2 * C[3, 5], C[5, 5] - C[3, 3])
c, s = np.cos(phi), np.sin(phi)
C_special = transform(C, np.array([[c, 0, s], [0, 1, 0], [-s, 0, c]]))
assert abs(C_special[3, 5]) < 1e-10 and nonzero(C_special) == 12


def membrane(C, held, held_strain):
    """Strain and stress when the stresses outside 'held' are zero."""
    S = np.linalg.inv(C)
    stress = np.zeros(6)
    stress[held] = np.linalg.solve(S[np.ix_(held, held)], held_strain)
    return S @ stress, stress


e = -5e-4
held_010, held_001 = [0, 2, 4], [0, 1, 5]
strain_010, stress_010 = membrane(C, held_010, [e, e, 0])
strain_001, stress_001 = membrane(C, held_001, [e, e, 0])
e2 = -(C[0, 1] + C[1, 2]) * e / C[1, 1]
assert np.allclose(strain_010, [e, e2, e, 0, 0, 0], atol=1e-14)
sigma1 = C[0, 0] * e + C[0, 1] * e2 + C[0, 2] * e
assert np.isclose(stress_010[0], sigma1, rtol=1e-10)
load3, load5 = (C[0, 2] + C[1, 2]) * e, (C[0, 4] + C[1, 4]) * e
det = C[2, 2] * C[4, 4] - C[2, 4] ** 2
e3 = -(C[4, 4] * load3 - C[2, 4] * load5) / det
e5 = -(C[2, 2] * load5 - C[2, 4] * load3) / det
assert np.allclose(strain_001, [e, e, e3, 0, e5, 0], atol=1e-14)
assert abs(e5) > 1e-6

# Neglected effects, sized with rough assumed coefficients.


def miscut(degrees):
    R = Rotation.from_rotvec([np.radians(degrees), 0, 0]).as_matrix()
    return transform(C, R)


def largest_forbidden(M):
    return max(abs(M[int(n[1]) - 1, int(n[2]) - 1]) for n in vanish)


forbidden = largest_forbidden(miscut(1.0))
assert abs(forbidden / largest_forbidden(miscut(0.5)) - 2) < 0.02
lean_miscut = membrane(miscut(1.0), held_010, [e, e, 0])[0]
uneven = membrane(C, held_010, [0.5 * e, e, 0.2 * e])[1]
uneven_change = 100 * (uneven[0] / stress_010[0] - 1)
heating, softening = 150.0, 1e-4          # K, fractional loss per K
nonlinear = 5.0                           # fractional stiffness change per strain
film, carrier = 500e-9, 350e-6            # m
field, permittivity = 3e8, 10.0           # V/m, relative
maxwell = 0.5 * permittivity * epsilon_0 * field**2
energy = 0.5 * (stress_010 @ strain_010) * 1e9 * film
bond_energy = 1.0                         # J/m2

print("constants before rotation:", count_before)
print("constants after rotation:", count_after)
print("survivors:", " ".join(survive))
print("vanishing:", " ".join(vanish), "| number:", len(vanish))
print(f"trace of rotation on the 21 constants: {np.trace(act):.0f}")
print(f"count from trace average: {trace_count:.0f}")
print("count with inversion alone:", count_inversion)
print("count with full group 2/m:", count_group)
print("count for axis along (1,2,3):", count_tilted)
print("nonzero entries in a general frame:", entries_general)
print("input stiffness (GPa):")
print("  " + " ".join(f"{n}={v}" for n, v in list(values.items())[:7]))
print("  " + " ".join(f"{n}={v}" for n, v in list(values.items())[7:]))
print(f"lowest eigenvalue of stiffness matrix: {lowest:.1f} GPa")
print(f"angle phi that removes C46: {np.degrees(phi):.2f} degrees")
print("nonzero constants in that frame:", nonzero(C_special))
print(f"in-plane elastic strain e: {100*e:.3f} %")
print(f"(010) membrane: normal strain e2 = {100*strain_010[1]:.4f} %")
print(f"(010) membrane: stress 1 = {1e3*stress_010[0]:.1f} MPa")
print(f"(010) membrane: stress 3 = {1e3*stress_010[2]:.1f} MPa")
print(f"(010) membrane: stress 5 = {1e3*stress_010[4]:.2f} MPa")
print(f"(001) membrane: normal strain e3 = {100*strain_001[2]:.4f} %")
print(f"(001) membrane: shear e5 = {1e6*strain_001[4]:.2f} microradian")
print(f"(001) membrane: stress 1 = {1e3*stress_001[0]:.1f} MPa")
print(f"(001) membrane: stress 2 = {1e3*stress_001[1]:.1f} MPa")
print(f"1 degree miscut about x1: largest forbidden C = {forbidden:.2f} GPa")
print(f"  shear e4 of (010) membrane = {1e6*lean_miscut[3]:.2f} microradian")
print("uneven mismatch tried: e1 = 0.5 e, e3 = e, e5 = 0.2 e")
print(f"  change of (010) stress 1 = {uneven_change:.1f} %")
print(f"assumed heating {heating:.0f} K, softening {softening:.0e} per K")
print(f"  stiffness loss = {100*heating*softening:.2f} %")
print(f"assumed nonlinear coefficient {nonlinear:.0f} per unit strain")
print(f"  stiffness change = {100*nonlinear*abs(e):.2f} %")
print(f"membrane {film*1e9:.0f} nm, carrier {carrier*1e6:.0f} micrometre")
print(f"  strain relief 4h/H, equal moduli = {400*film/carrier:.2f} %")
print(f"field {field/1e8:.0f} MV/cm, relative permittivity {permittivity:.0f}")
print(f"  Maxwell stress = {maxwell/1e6:.2f} MPa")
print(f"  share of (010) stress 1 = {maxwell/abs(stress_010[0])/1e7:.2f} %")
print(f"stored elastic energy, (010) = {energy:.4f} J/m2")
print(f"assumed rough bond energy = {bond_energy:.1f} J/m2")
print("finished without a failed check")
```

Printed output:

```
constants before rotation: 21
constants after rotation: 13
survivors: C11 C12 C13 C15 C22 C23 C25 C33 C35 C44 C46 C55 C66
vanishing: C14 C16 C24 C26 C34 C36 C45 C56 | number: 8
trace of rotation on the 21 constants: 5
count from trace average: 13
count with inversion alone: 21
count with full group 2/m: 13
count for axis along (1,2,3): 13
nonzero entries in a general frame: 21
input stiffness (GPa):
  C11=240 C22=350 C33=350 C44=50 C55=70 C66=100 C12=130
  C13=150 C23=100 C15=-5 C25=10 C35=20 C46=10
lowest eigenvalue of stiffness matrix: 48.1 GPa
angle phi that removes C46: 10.90 degrees
nonzero constants in that frame: 12
in-plane elastic strain e: -0.050 %
(010) membrane: normal strain e2 = 0.0329 %
(010) membrane: stress 1 = -152.3 MPa
(010) membrane: stress 3 = -217.1 MPa
(010) membrane: stress 5 = -4.21 MPa
(001) membrane: normal strain e3 = 0.0361 %
(001) membrane: shear e5 = -67.43 microradian
(001) membrane: stress 1 = -130.5 MPa
(001) membrane: stress 2 = -204.6 MPa
1 degree miscut about x1: largest forbidden C = 2.62 GPa
  shear e4 of (010) membrane = -48.18 microradian
uneven mismatch tried: e1 = 0.5 e, e3 = e, e5 = 0.2 e
  change of (010) stress 1 = -32.0 %
assumed heating 150 K, softening 1e-04 per K
  stiffness loss = 1.50 %
assumed nonlinear coefficient 5 per unit strain
  stiffness change = 0.25 %
membrane 500 nm, carrier 350 micrometre
  strain relief 4h/H, equal moduli = 0.57 %
field 3 MV/cm, relative permittivity 10
  Maxwell stress = 3.98 MPa
  share of (010) stress 1 = 2.62 %
stored elastic energy, (010) = 0.0462 J/m2
assumed rough bond energy = 1.0 J/m2
finished without a failed check
```
